# Angular overlap matrix, its trace rule, and cubic ligand-field splittings: a numerical check

```python
"""Angular overlap model (AOM) for d orbitals.

Result under test: for additive ligand perturbations, each axially symmetric
about its metal-ligand line,
    V_ab = sum_L sum_lam e_lam F_lam,a(L) F_lam,b(L),
    Tr V = sum_L (e_sigma + 2 e_pi + 2 e_delta),
    octahedron:  E(eg) - E(t2g) = 3 e_sigma - 4 e_pi + e_delta,
    tetrahedron: E(t2) - E(e)   = 4/9 of the octahedral value.
F_lam,a: overlap of rotated (ligand-aligned) d function lam with fixed d_a.
Order of d functions: z2, xz, yz, x2-y2, xy; in the local frame these are
sigma, pi1, pi2, delta1, delta2. n: unit vector from metal to ligand.
Energies are in hartree relative to the bare d level.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100
rng = np.random.default_rng(7)
E_SET, T_SET = [0, 3], [1, 2, 4]

# Product quadrature on the unit sphere
nodes, node_weights = np.polynomial.legendre.leggauss(24)
azimuths = 2 * np.pi * np.arange(48) / 48
COS, AZ = np.meshgrid(nodes, azimuths, indexing="ij")
SIN = np.sqrt(1 - COS**2)
POINTS = np.stack([SIN * np.cos(AZ), SIN * np.sin(AZ), COS], axis=-1).reshape(-1, 3)
WEIGHTS = np.repeat(node_weights, 48) * 2 * np.pi / 48


def d_functions(points):
    """Normalized real d functions on the unit sphere."""
    x, y, z = points.T
    c = np.sqrt(15 / (4 * np.pi))
    return np.array([c * (3 * z**2 - 1) / (2 * np.sqrt(3)), c * x * z, c * y * z,
                     c * (x**2 - y**2) / 2, c * x * y])


D_FIXED = d_functions(POINTS)


def rotation(theta, phi, psi=0.0):
    def about_z(t):
        return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1]])
    about_y = np.array([[np.cos(theta), 0, np.sin(theta)], [0, 1, 0],
                        [-np.sin(theta), 0, np.cos(theta)]])
    return about_z(phi) @ about_y @ about_z(psi)


def overlap_matrix(rot):
    """F from its definition: quadrature of rotated times fixed functions."""
    return (d_functions(POINTS @ rot) * WEIGHTS) @ D_FIXED.T


def frame(n, psi=0.0):
    return rotation(np.arccos(np.clip(n[2], -1, 1)), np.arctan2(n[1], n[0]), psi)


def aom_by_quadrature(directions, e_local, psis=None):
    psis = np.zeros(len(directions)) if psis is None else psis
    total = np.zeros((5, 5))
    for n, psi in zip(directions, psis):
        F = overlap_matrix(frame(n, psi))
        total += F.T @ np.diag(e_local) @ F
    return total


# Traceless symmetric matrices Q_a with d_a = sqrt(15/(8 pi)) r.Q_a.r
r2 = np.sqrt(2)
Q = np.array([np.diag([-1, -1, 2]) / np.sqrt(6),
              np.array([[0, 0, 1], [0, 0, 0], [1, 0, 0]]) / r2,
              np.array([[0, 0, 0], [0, 0, 1], [0, 1, 0]]) / r2,
              np.diag([1, -1, 0]) / r2,
              np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / r2])


def aom_closed_form(directions, es, ep, ed):
    total = np.zeros((5, 5))
    for n in directions:
        Qn = Q @ n
        q = Qn @ n
        total += (ed * np.eye(5) + 1.5 * (es - ed) * np.outer(q, q)
                  + 2 * (ep - ed) * (Qn @ Qn.T - np.outer(q, q)))
    return total


def explicit_table(theta, phi):
    """Rows sigma, pi1, pi2, delta1, delta2 for psi = 0."""
    c, s, h = np.cos(theta), np.sin(theta), np.sqrt(3)
    C, S, C2, S2 = np.cos(phi), np.sin(phi), np.cos(2 * phi), np.sin(2 * phi)
    return np.array([
        [(3 * c * c - 1) / 2, h * s * c * C, h * s * c * S, h / 2 * s * s * C2, h / 2 * s * s * S2],
        [-h * s * c, np.cos(2 * theta) * C, np.cos(2 * theta) * S, s * c * C2, s * c * S2],
        [0, -c * S, c * C, -s * S2, s * C2],
        [h / 2 * s * s, -s * c * C, -s * c * S, (1 + c * c) / 2 * C2, (1 + c * c) / 2 * S2],
        [0, s * S, -s * C, -c * S2, c * C2]])


octahedron = np.vstack([np.eye(3), -np.eye(3)])
tetrahedron = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
cube = np.vstack([tetrahedron, -tetrahedron])
square = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, -1, 0]], float)
random_ligands = rng.normal(size=(5, 3))
random_ligands /= np.linalg.norm(random_ligands, axis=1)[:, None]

# Polynomial form of d functions, rotation formula, explicit table
assert np.allclose(np.einsum("aij,bij->ab", Q, Q), np.eye(5), atol=1e-13)
assert np.allclose(D_FIXED, np.sqrt(15 / (8 * np.pi))
                   * np.einsum("pi,aij,pj->ap", POINTS, Q, POINTS), atol=1e-12)
for _ in range(4):
    theta, phi, psi = rng.uniform(0.1, 3.0, 3)
    R = rotation(theta, phi, psi)
    F = overlap_matrix(R)
    from_trace = np.array([[np.trace(Qa @ R @ Ql @ R.T) for Qa in Q] for Ql in Q])
    assert np.allclose(F, from_trace, atol=1e-12)
    assert np.allclose(F @ F.T, np.eye(5), atol=1e-12)
    assert np.allclose(overlap_matrix(rotation(theta, phi)), explicit_table(theta, phi), atol=1e-12)

# General matrix, trace rule and mean-energy rule at irregular positions
es, ep, ed = 1.0, 0.37, -0.21
psis = rng.uniform(0, 6, 5)
V = aom_by_quadrature(random_ligands, [es, ep, ep, ed, ed], psis)
assert np.allclose(V, aom_closed_form(random_ligands, es, ep, ed), atol=1e-12)
assert abs(np.trace(V) - 5 * (es + 2 * ep + 2 * ed)) < 1e-11


def set_difference(matrix):
    diagonal = np.diag(matrix)
    return diagonal[E_SET].mean() - diagonal[T_SET].mean()


def geometry_factor(directions):
    return 5 / 12 * np.sum(np.sum(directions**4, axis=1) - 3 / 5)


for ligands in (random_ligands, octahedron, tetrahedron, cube):
    M = aom_by_quadrature(ligands, [es, ep, ep, ed, ed])
    assert abs(set_difference(M) - (3 * es - 4 * ep + ed) * geometry_factor(ligands)) < 1e-11

# Unequal pi parameters: matrix depends on psi, trace does not
aniso = [es, 0.5, 0.1, ed, ed]
A0 = aom_by_quadrature(random_ligands, aniso)
A1 = aom_by_quadrature(random_ligands, aniso, psis)
assert np.max(np.abs(A0 - A1)) > 1e-2
assert abs(np.trace(A0) - np.trace(A1)) < 1e-11

# Cubic level formulas, including delta interaction
for ligands, e_level, t_level in (
        (octahedron, 3 * es + 3 * ed, 4 * ep + 2 * ed),
        (tetrahedron, 8 / 3 * ep + 4 / 3 * ed, 4 / 3 * es + 8 / 9 * ep + 16 / 9 * ed)):
    expected = np.diag([e_level, t_level, t_level, e_level, t_level])
    assert np.allclose(aom_by_quadrature(ligands, [es, ep, ep, ed, ed]), expected, atol=1e-11)


# Direct integration of additive axial potentials exp(1.5 n.r), no rotations
def potential_matrix(directions):
    potential = np.exp(1.5 * POINTS @ np.asarray(directions).T).sum(axis=1)
    return (D_FIXED * WEIGHTS * potential) @ D_FIXED.T


single = potential_matrix([[0, 0, 1]])
pot_e = np.diag(single)
assert np.allclose(single, np.diag(pot_e), atol=1e-12)
assert abs(pot_e[1] - pot_e[2]) < 1e-12 and abs(pot_e[3] - pot_e[4]) < 1e-12
assert np.allclose(potential_matrix(random_ligands),
                   aom_closed_form(random_ligands, pot_e[0], pot_e[1], pot_e[3]), atol=1e-11)
pot_oct = set_difference(potential_matrix(octahedron))
pot_tet = -set_difference(potential_matrix(tetrahedron))
assert abs(pot_tet / pot_oct - 4 / 9) < 1e-10

# Worked model: ligand levels below d, and metal-ligand couplings (hartree)
gap_sigma, gap_pi, beta_sigma, beta_pi = 0.40, 0.32, 0.10, 0.04
e_sigma, e_pi = beta_sigma**2 / gap_sigma, beta_pi**2 / gap_pi
e_model = [e_sigma, e_pi, e_pi, 0, 0]
V_oct, V_tet, V_sq = [aom_by_quadrature(g, e_model) for g in (octahedron, tetrahedron, square)]
delta_oct, delta_tet = set_difference(V_oct), -set_difference(V_tet)
assert abs(delta_oct - (3 * e_sigma - 4 * e_pi)) < 1e-12
assert abs(delta_tet - 4 / 9 * (3 * e_sigma - 4 * e_pi)) < 1e-12
assert np.allclose(V_sq, np.diag([e_sigma, 2 * e_pi, 2 * e_pi, 3 * e_sigma, 4 * e_pi]), atol=1e-12)


def full_levels(directions, scale=1.0):
    """Five upper levels of d plus explicit, mutually uncoupled ligand orbitals."""
    couplings = np.vstack([scale * np.array([beta_sigma, beta_pi, beta_pi])[:, None]
                           * overlap_matrix(frame(n))[:3] for n in directions])
    ligand_energies = np.tile([-gap_sigma, -gap_pi, -gap_pi], len(directions))
    H = np.block([[np.zeros((5, 5)), couplings.T], [couplings, np.diag(ligand_energies)]])
    return np.linalg.eigvalsh(H)[-5:]


full_oct, full_tet = full_levels(octahedron), full_levels(tetrahedron)
assert np.ptp(full_oct[:3]) < 1e-11 and np.ptp(full_oct[3:]) < 1e-11
assert np.ptp(full_tet[:2]) < 1e-11 and np.ptp(full_tet[2:]) < 1e-11


def e_at(energy):
    return beta_sigma**2 / (energy + gap_sigma), beta_pi**2 / (energy + gap_pi)


# Exact levels obey the AOM formulas with energy-dependent parameters
assert abs(full_oct[4] - 3 * e_at(full_oct[4])[0]) < 1e-11
assert abs(full_oct[0] - 4 * e_at(full_oct[0])[1]) < 1e-11
assert abs(full_tet[0] - 8 / 3 * e_at(full_tet[0])[1]) < 1e-11
s_t, p_t = e_at(full_tet[4])
assert abs(full_tet[4] - 4 / 3 * s_t - 8 / 9 * p_t) < 1e-11

scales = [1.0, 0.5, 0.25, 0.125]
ratios = []
for scale in scales:
    o, t = full_levels(octahedron, scale), full_levels(tetrahedron, scale)
    ratios.append((t[4] - t[0]) / (o[4] - o[0]))
deviations = np.array(ratios) - 4 / 9
# Halving couplings must quarter the deviation, up to the next even order
assert abs(deviations[2] / deviations[3] - 4) < 0.4

print(f"sigma gap, pi gap (hartree): {gap_sigma:.2f}, {gap_pi:.2f}")
print(f"sigma coupling, pi coupling (hartree): {beta_sigma:.2f}, {beta_pi:.2f}")
print(f"e_sigma, e_pi (hartree): {e_sigma:.6f}, {e_pi:.6f}")
print("F for tetrahedral ligand (1,1,1), columns z2 xz yz x2-y2 xy (no unit):")
F_111 = overlap_matrix(frame(tetrahedron[0]))
for name, row in zip(["sigma", "pi1", "pi2", "delta1", "delta2"], F_111):
    print(f"  {name:7s}" + " ".join(f"{np.round(v, 6) + 0.0:9.5f}" for v in row))
for name, M in (("octahedron", V_oct), ("tetrahedron", V_tet), ("square plane", V_sq)):
    print(f"{name} levels z2 xz yz x2-y2 xy (hartree): "
          + " ".join(f"{v:.6f}" for v in np.diag(M)))
    print(f"{name} trace, barycentre (hartree): {np.trace(M):.6f}, {np.trace(M) / 5:.6f}")
print(f"octahedral splitting: {delta_oct:.6f} hartree = {delta_oct * HARTREE_TO_CM:.0f} cm^-1")
print(f"tetrahedral splitting: {delta_tet:.6f} hartree = {delta_tet * HARTREE_TO_CM:.0f} cm^-1")
print(f"tetrahedral/octahedral ratio, AOM (no unit): {delta_tet / delta_oct:.6f}")
for name, g in (("octahedron", octahedron), ("tetrahedron", tetrahedron), ("cube", cube)):
    print(f"geometry factor, {name} (no unit): {geometry_factor(g):.6f}")
print(f"full diagonalization, octahedron t2g, eg (hartree): {full_oct[0]:.6f}, {full_oct[4]:.6f}")
print(f"full diagonalization, tetrahedron e, t2 (hartree): {full_tet[0]:.6f}, {full_tet[4]:.6f}")
print(f"full octahedral splitting (hartree): {full_oct[4] - full_oct[0]:.6f}")
print(f"full tetrahedral splitting (hartree): {full_tet[4] - full_tet[0]:.6f}")
for scale, ratio, dev in zip(scales, ratios, deviations):
    print(f"couplings x {scale:.3f}: full ratio {ratio:.6f}, minus 4/9 = {dev:.6f} (no unit)")
print("axial potential exp(1.5 n.r): e_sigma, e_pi, e_delta (no unit): "
      f"{pot_e[0]:.6f}, {pot_e[1]:.6f}, {pot_e[3]:.6f}")
print(f"axial potential splittings oct, tet (no unit): {pot_oct:.6f}, {pot_tet:.6f}")
print(f"axial potential splitting ratio (no unit): {pot_tet / pot_oct:.6f}")
print(f"largest change of V with psi for unequal pi (no unit): {np.max(np.abs(A0 - A1)):.4f}")
print("all good")
```

Running it gives:

```
sigma gap, pi gap (hartree): 0.40, 0.32
sigma coupling, pi coupling (hartree): 0.10, 0.04
e_sigma, e_pi (hartree): 0.025000, 0.005000
F for tetrahedral ligand (1,1,1), columns z2 xz yz x2-y2 xy (no unit):
  sigma    0.00000   0.57735   0.57735   0.00000   0.57735
  pi1     -0.81650  -0.23570  -0.23570   0.00000   0.47141
  pi2      0.00000  -0.40825   0.40825  -0.81650   0.00000
  delta1   0.57735  -0.33333  -0.33333   0.00000   0.66667
  delta2   0.00000   0.57735  -0.57735  -0.57735   0.00000
octahedron levels z2 xz yz x2-y2 xy (hartree): 0.075000 0.020000 0.020000 0.075000 0.020000
octahedron trace, barycentre (hartree): 0.210000, 0.042000
tetrahedron levels z2 xz yz x2-y2 xy (hartree): 0.013333 0.037778 0.037778 0.013333 0.037778
tetrahedron trace, barycentre (hartree): 0.140000, 0.028000
square plane levels z2 xz yz x2-y2 xy (hartree): 0.025000 0.010000 0.010000 0.075000 0.020000
square plane trace, barycentre (hartree): 0.140000, 0.028000
octahedral splitting: 0.055000 hartree = 12071 cm^-1
tetrahedral splitting: 0.024444 hartree = 5365 cm^-1
tetrahedral/octahedral ratio, AOM (no unit): 0.444444
geometry factor, octahedron (no unit): 1.000000
geometry factor, tetrahedron (no unit): -0.444444
geometry factor, cube (no unit): -0.888889
full diagonalization, octahedron t2g, eg (hartree): 0.018885, 0.064575
full diagonalization, tetrahedron e, t2 (hartree): 0.012820, 0.034683
full octahedral splitting (hartree): 0.045690
full tetrahedral splitting (hartree): 0.021864
couplings x 1.000: full ratio 0.478527, minus 4/9 = 0.034082 (no unit)
couplings x 0.500: full ratio 0.455131, minus 4/9 = 0.010686 (no unit)
couplings x 0.250: full ratio 0.447304, minus 4/9 = 0.002859 (no unit)
couplings x 0.125: full ratio 0.445172, minus 4/9 = 0.000728 (no unit)
axial potential exp(1.5 n.r): e_sigma, e_pi, e_delta (no unit): 1.685718, 1.534831, 1.171109
axial potential splittings oct, tet (no unit): 0.088940, 0.039529
axial potential splitting ratio (no unit): 0.444444
largest change of V with psi for unequal pi (no unit): 0.4282
all good
```
